# Helical edge and surface states from the hard-wall BHZ model

## 1. Premises and conventions

**Film model.** Orbital Pauli matrices $\tau_i$, spin-type Pauli matrices $\sigma_i$, film normal $z$, in-plane wave vector $\mathbf k=k(\cos\varphi,\sin\varphi)$. All parameters are real, and $A$, $A_\parallel$, $B$ are nonzero:

$$H=C-Dk_z^2-D_\parallel k^2+(M-Bk_z^2-B_\parallel k^2)\tau_z+\tau_x\left[Ak_z\sigma_z+A_\parallel(k_x\sigma_x+k_y\sigma_y)\right].$$

- Envelope rule: $k_z\to-i\,d/dz$.
- Hard wall: every component of the envelope $F$ vanishes at the surface, $F=0$.
- $|D|\neq|B|$.
- Wanted: states that decay into the half-space $z>0$ at real $k$ and real $E$.

**Two-dimensional BHZ model.** The spin-up block is

$$h_\uparrow=C-D(k_x^2+k_y^2)+\begin{pmatrix}M-B(k_x^2+k_y^2)&A(k_x+ik_y)\\A(k_x-ik_y)&-M+B(k_x^2+k_y^2)\end{pmatrix},$$

and $h_\downarrow(\mathbf k)=h_\uparrow^*(-\mathbf k)$. Section 2 brings both models to one $2\times2$ problem.

## 2. Reduction to one two-component problem

Fix the line $\varphi$ and let $k$ take both signs. Define

$$\sigma_k=\sigma_x\cos\varphi+\sigma_y\sin\varphi,\qquad \sigma_t=-\sigma_x\sin\varphi+\sigma_y\cos\varphi .$$

Then $\sigma_z\sigma_k=i\sigma_t$. Take $P=\tau_z\sigma_t$.

- $P$ commutes with $\tau_z$.
- In $P\,\tau_x\sigma_z$ and $P\,\tau_x\sigma_k$ the orbital factors anticommute and the spin factors anticommute. The two signs cancel, so $P$ commutes with both terms.

Hence $[P,H]=0$. Since $P^2=1$, its eigenvalues are $p=\pm1$.

In the subspace $p$ we have $\sigma_t=p\tau_z$. Set $s_z=\tau_z$ and $s_x=\tau_x\sigma_z$. Then

$$s_x(\tau_x\sigma_k)=\sigma_z\sigma_k=i\sigma_t=ip\,s_z .$$

Comparison with $s_xs_y=is_z$ gives $\tau_x\sigma_k=p\,s_y$. The block is

$$h_p=C-Dk_z^2-D_\parallel k^2+(M-Bk_z^2-B_\parallel k^2)s_z+Ak_zs_x+pA_\parallel k\,s_y. \tag{1}$$

**BHZ edge as a special case.** Let the edge normal be $x$, with the crystal at $x>0$, and let $k=k_y$.

- $h_\uparrow$ contains $A(k_xs_x-k_ys_y)$. It is (1) with $p=-1$.
- $h_\downarrow$ contains $-A(k_xs_x+k_ys_y)$. Conjugation with $s_z$ reverses both terms, which gives (1) with $p=+1$.
- In both blocks $A_\parallel=A$, $B_\parallel=B$, $D_\parallel=D$, and $k_x$ replaces $k_z$.

## 3. The hard-wall condition

Insert $F=\chi e^{-\lambda z}$, so $k_z\to i\lambda$ and $k_z^2\to-\lambda^2$. Abbreviate

$$\mu=M-B_\parallel k^2,\qquad \varepsilon=C-D_\parallel k^2-E .$$

The equation $(h_p-E)\chi=0$ becomes

$$\begin{pmatrix}\varepsilon+\mu+(B+D)\lambda^2& i(A\lambda-pA_\parallel k)\\ i(A\lambda+pA_\parallel k)&\varepsilon-\mu-(B-D)\lambda^2\end{pmatrix}\chi=0. \tag{2}$$

Its determinant is

$$[\varepsilon+\mu+(B+D)\lambda^2][\varepsilon-\mu-(B-D)\lambda^2]+A^2\lambda^2-A_\parallel^2k^2 .$$

This is a quartic, even in $\lambda$. Its roots come in pairs $\pm\lambda$, so at most two have $\mathrm{Re}\,\lambda>0$. Take them distinct. The decaying solution is

$$F=a_1\chi_1e^{-\lambda_1z}+a_2\chi_2e^{-\lambda_2z}.$$

$F(0)=0$ with $F\not\equiv0$ forces $\chi_1$ and $\chi_2$ to be parallel. Therefore **both exponentials share one spinor**:

$$F\propto\chi\,(e^{-\lambda_1z}-e^{-\lambda_2z}).$$

Neither component of $\chi$ vanishes: if one did, (2) would fix $A\lambda=\pm pA_\parallel k$ with one sign, and the two roots would coincide. So write $\chi=(1,ir)^T$ with $r\ne0$. The rows of (2) become

$$(B+D)\lambda^2-rA\lambda+\varepsilon+\mu+rpA_\parallel k=0, \tag{3a}$$
$$(B-D)\lambda^2-\frac Ar\lambda+\mu-\varepsilon-\frac{pA_\parallel k}{r}=0. \tag{3b}$$

Both quadratics have the roots $\lambda_1,\lambda_2$, so their coefficients are proportional.

**Linear coefficients.**

$$\frac{r}{B+D}=\frac{1}{r(B-D)}\quad\Rightarrow\quad r^2=\frac{B+D}{B-D}. \tag{4}$$

If $|D|>|B|$, then $r$ is imaginary. By (3a) the sum $\lambda_1+\lambda_2=rA/(B+D)$ is imaginary too, so the two real parts cannot both be positive. Decay requires $|D|<|B|$. Then

$$r=\eta\sqrt{\frac{B+D}{B-D}},\qquad \eta=\pm1,\qquad \lambda_1+\lambda_2=\frac{\eta\,\mathrm{sgn}(B)\,A}{\sqrt{B^2-D^2}} .$$

A positive sum selects $\eta=\mathrm{sgn}(AB)$, and

$$\lambda_1+\lambda_2=\frac{|A|}{\sqrt{B^2-D^2}}. \tag{5}$$

**Constant coefficients.**

$$(B-D)(\varepsilon+\mu+rpA_\parallel k)=(B+D)\left(\mu-\varepsilon-\frac{pA_\parallel k}{r}\right).$$

Collect terms and use $(B+D)/r=r(B-D)$ from (4):

$$2B\varepsilon-2D\mu+2pA_\parallel k\,r(B-D)=0 .$$

Since $r(B-D)/B=\eta\sqrt{1-D^2/B^2}$,

$$\varepsilon=\frac{D\mu}{B}-p\eta A_\parallel k\sqrt{1-\frac{D^2}{B^2}} .$$

## 4. Dispersion and existence

Restore $E=C-D_\parallel k^2-\varepsilon$:

$$\boxed{E_p(k)=C-\frac{DM}{B}+p\,\eta A_\parallel\sqrt{1-\frac{D^2}{B^2}}\;k-\left(D_\parallel-\frac{DB_\parallel}{B}\right)k^2} \tag{6}$$

The product of the roots follows from (3a) with this $\varepsilon$:

$$\lambda_1\lambda_2=\frac{M-B_\parallel k^2}{B}+\frac{p\,\eta A_\parallel D\,k}{|B|\sqrt{B^2-D^2}}. \tag{7}$$

The quadratic (3a) has real coefficients and, by (5), a positive sum of roots. Both real parts are positive exactly when the product (7) is positive. At $k=0$ this reads $M/B>0$.

**Edge.** For the isotropic BHZ parameters the $k^2$ term in (6) cancels:

$$E=C-\frac{DM}{B}\pm A\sqrt{1-\frac{D^2}{B^2}}\;k .$$

The line is straight for every $k$ at which (7) is positive. For a crystal at $x>0$ the spin-up slope is $-\mathrm{sgn}(B)|A|\sqrt{1-D^2/B^2}$, and the spin-down slope is the opposite one.

**Surface.** On each line through $k=0$ the branches $p=\pm1$ cross with opposite velocities. Together, all directions $\varphi$ form a cone.

**Why the pair is helical.** Time reversal $\Theta=i\sigma_yK$, with $K$ complex conjugation, reverses every $\sigma_i$ and leaves $\tau_x$, $\tau_z$ unchanged. Thus $\Theta H(k_z,\mathbf k)\Theta^{-1}=H(-k_z,-\mathbf k)$ and $\Theta P\Theta^{-1}=-P$. The state $(k,p)$ has the partner $(-k,-p)$ at the same energy and with opposite velocity.

**Check of the slope.** By the Hellmann–Feynman theorem the slope at $k=0$ is $pA_\parallel\langle s_y\rangle$. For $\chi=(1,ir)^T$,

$$\langle s_y\rangle=\frac{2r}{1+r^2}=\frac{r(B-D)}{B}=\eta\sqrt{1-\frac{D^2}{B^2}},$$

in agreement with (6).

**Opposite face.** For a crystal at $z<0$, the reflection $z\to-z$ replaces $A$ by $-A$ in (1). This reverses $\eta$ and with it the linear term of (6), so at fixed $p$ the two faces of a film carry opposite velocities at $k=0$.

**Decay constants for $D=0$, $k=0$.** From (5) and (7), $\lambda_1+\lambda_2=|A|/|B|$ and $\lambda_1\lambda_2=M/B$. Hence

$$\lambda_{1,2}=\frac{|A|\pm\sqrt{A^2-4MB}}{2|B|}. \tag{8}$$

For $A^2<4MB$ they are complex conjugates, and the profile is $e^{-\kappa_0z}\sin q_0z$ with

$$\kappa_0=\frac{|A|}{2|B|},\qquad q_0=\frac{\sqrt{4MB-A^2}}{2|B|}. \tag{9}$$

## 5. Two faces: the finite-size gap

Take $D=0$, $k=0$, $C=0$ and walls at $z=\pm L/2$. Conjugation with $s_z$ reverses $A$. Conjugation with $s_x$ reverses $M$ and $B$ together and keeps $A$. With $M/B>0$ we may therefore take $A,B,M>0$. Both values of $p$ give

$$h=\left(M+B\frac{d^2}{dz^2}\right)s_z-iAs_x\frac{d}{dz}.$$

**Symmetry.** Let $\mathcal R$ send $z\to-z$.

- $s_z\mathcal R$ commutes with $h$. Its sectors are (upper even, lower odd) and (upper odd, lower even).
- $s_x\mathcal R$ anticommutes with $h$ and exchanges the sectors.

A level $E$ in the first sector therefore has a partner $-E$ in the second. It suffices to solve the first.

**Exponents.** Solutions $e^{\pm\lambda z}$ require $(M+B\lambda^2)^2-A^2\lambda^2=E^2$, so

$$\lambda_1^2+\lambda_2^2=\frac{A^2-2MB}{B^2},\qquad \lambda_1^2\lambda_2^2=\frac{M^2-E^2}{B^2}. \tag{10}$$

We follow the level near $E=0$, where $|E|<M$ and both real parts can be taken positive. The exponents are then both real or complex conjugates, so $\lambda_1\lambda_2=\sqrt{M^2-E^2}/B$. At $E=0$ they reduce to (8).

**Upper component.** The even combination that vanishes at the walls is

$$u=\frac{\cosh\lambda_1z}{\cosh(\lambda_1L/2)}-\frac{\cosh\lambda_2z}{\cosh(\lambda_2L/2)} .$$

**Lower component.** The first row of $h$ attaches to each $\cosh\lambda_jz$ the function $-(i/A)\,g_j\sinh\lambda_jz$ with

$$g_j=\frac{M-E}{\lambda_j}+B\lambda_j .$$

It vanishes at the walls if

$$g_1\tanh\frac{\lambda_1L}{2}=g_2\tanh\frac{\lambda_2L}{2}. \tag{11}$$

**Simplification.** Let $\rho=\sqrt{(M-E)/(M+E)}$. The product of the exponents gives $(M-E)/\lambda_1=B\rho\lambda_2$, and likewise with 1 and 2 exchanged. So

$$g_1=B(\lambda_1+\rho\lambda_2),\qquad g_2=B(\lambda_2+\rho\lambda_1).$$

Multiply (11) by $2\cosh(\lambda_1L/2)\cosh(\lambda_2L/2)/B$ and use the addition theorems:

$$(1-\rho)(\lambda_1-\lambda_2)\sinh\frac{(\lambda_1+\lambda_2)L}{2}+(1+\rho)(\lambda_1+\lambda_2)\sinh\frac{(\lambda_1-\lambda_2)L}{2}=0 .$$

Write $\lambda_{1,2}=\kappa\pm iq$ and note $(1-\rho)/(1+\rho)=E/(M+\sqrt{M^2-E^2})$. Then

$$\frac{E}{M+\sqrt{M^2-E^2}}=-\frac{\kappa}{q}\,\frac{\sin qL}{\sinh\kappa L}, \tag{12}$$

and (10) supplies

$$\kappa^2+q^2=\frac{\sqrt{M^2-E^2}}{B},\qquad \kappa^2-q^2=\frac{A^2-2MB}{2B^2}. \tag{13}$$

No expansion has been made so far.

**Thick film.** As $L$ grows, the right side of (12) tends to zero exponentially, and so does $E$. By (13), $\kappa$ and $q$ differ from $\kappa_0$ and $q_0$ by terms of order $E^2$. To leading order the left side is $E/2M$, so

$$E\simeq-2M\frac{\kappa_0}{q_0}\frac{\sin q_0L}{\sinh\kappa_0L}. \tag{14}$$

The pair $\pm E$ is split by $\Delta=2|E|$. With $\sinh\kappa_0L\simeq e^{\kappa_0L}/2$ and signs restored:

- **$A^2<4MB$, oscillating decay:**

$$\Delta\simeq\frac{8|AM|}{\sqrt{4MB-A^2}}\,e^{-|A|L/2|B|}\,|\sin q_0L|. \tag{15}$$

- **$A^2>4MB$, decay without oscillation.** Here $q_0=-i\delta_0$ with $\delta_0=\sqrt{A^2-4MB}/2|B|$, and $\sin(q_0L)/q_0=\sinh(\delta_0L)/\delta_0$. With $\lambda_2=\kappa_0-\delta_0$, the smaller root in (8),

$$\Delta\simeq\frac{4|AM|}{\sqrt{A^2-4MB}}\,e^{-\lambda_2L}. \tag{16}$$

**Closings.** In the oscillating case, $E=0$ solves (12) without approximation when $q_0L=n\pi$, $n=1,2,\dots$ The splitting vanishes at thicknesses spaced by $\pi/q_0$.

## 6. Illustration: a Bi$_2$Te$_3$ film

**Compiled values.** Band gap $E_g=$ 0.17 eV (Sudong Park 2016); lattice constant $c=$ 30.497 Å (Xin Luo 2012).

**Assumed model parameters.**

- $C=D=D_\parallel=0$ and $M/B>0$
- $A=$ 0.2 eV nm, $B=$ 0.15 eV nm²
- $A_\parallel=$ 0.3 eV nm, $B_\parallel=$ 0.4 eV nm²

**Fixing $M$.** The three Pauli matrices in (1) anticommute, so the bulk bands obey

$$E^2=M^2+(A^2-2MB)k_z^2+(A_\parallel^2-2MB_\parallel)k^2+(Bk_z^2+B_\parallel k^2)^2 .$$

Both brackets in front of $k_z^2$ and $k^2$ are positive for these parameters. The minimum lies at zero wave vector and the model gap is $2M$. Setting $2M=E_g$ gives $M=$ 0.085 eV.

**One surface.** Equation (6) gives $E=\pm A_\parallel k$, with speed $A_\parallel/\hbar=$ 4.56 × 10⁵ m/s. By (7) the states exist for $|k|<\sqrt{M/B_\parallel}=$ 0.461 nm⁻¹.

**Decay.** Here $A^2=$ 0.0400 eV² nm² and $4MB=$ 0.0510 eV² nm², so $A^2<4MB$: the oscillating case. From (9),

- $\kappa_0=$ 0.667 nm⁻¹, amplitude decay length $1/\kappa_0=$ 1.50 nm
- $q_0=$ 0.350 nm⁻¹, spacing of closings $\pi/q_0=$ 8.99 nm

**Splitting.** Take films of thickness $L=2c$, $3c$ and $4c$. The third column solves (12) with (13); the fourth is $2|E|$ from (14).

| $L$ | $L$ (nm) | $\Delta$ from (12) (meV) | $\Delta$ from (14) (meV) |
|---|---|---|---|
| $2c$ | 6.10 | 19.2 | 18.8 |
| $3c$ | 9.15 | 0.166 | 0.166 |
| $4c$ | 12.2 | 0.343 | 0.343 |

The splitting at $4c$ exceeds that at $3c$, although the exponential factor is smaller. The first closing, at $L=\pi/q_0$, lies just below $3c$ and suppresses $|\sin q_0L|$ there. These splittings belong to the model with the assumed parameters.